# Carrier Freeze-Out in Compensated Donor Layers: The Two Low-Temperature Slopes: verification in Python

```python
"""
Carrier freeze-out of donors compensated by fully ionized acceptors.

Result under test:
    n (n + N_A) / (N_D - N_A - n) = K(T),   K = (N_c / 2) exp(-E_d / kT)
    -d ln n / d(1/kT) = p (E_d + 1.5 kT)
    1/p = 1 + n/(n + N_A) + n/(N_D - N_A - n)
so the slope tends to E_d when n << N_A and n << N_D - N_A both hold,
and to E_d/2 for N_A << n << N_D.
p = 1/2 exactly at K = N_A, where n = sqrt(N_A N_D) - N_A.

n: free electrons, N_D: donors, N_A: acceptors (all cm^-3), E_d: donor
binding energy (meV), N_c: effective density of band states (cm^-3),
eta: (Fermi level - band edge)/kT.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln

K_MEV = const.k / const.e * 1e3          # Boltzmann constant, meV/K

# Rough values for phosphorus in silicon
E_D = 45.0                               # meV
MASS_L, MASS_T, VALLEYS = 0.916, 0.19, 6
EPS_R = 11.7
EXCITED_GAP, EXCITED_STATES = 12.0, 10   # valley-orbit states, meV and count
# Implanted layer
DOSE = 1e12                              # cm^-2
THICKNESS_NM = 1000.0
N_D = DOSE / (THICKNESS_NM * 1e-7)
SAMPLES = {"A": 1e13, "B": 3e15}         # acceptor densities, cm^-3

MASS_DOS = (VALLEYS**2 * MASS_L * MASS_T**2) ** (1 / 3)


def band_density(T):
    m = MASS_DOS * const.m_e
    return 2 * (m * const.k * T / (2 * np.pi * const.hbar**2)) ** 1.5 * 1e-6


def mass_constant(T, g=2.0):
    return band_density(T) / g * np.exp(-E_D / (K_MEV * T))


def closed_root(K, nd, na):
    M = nd - na
    return 2 * K * M / (K + na + np.sqrt((K + na) ** 2 + 4 * K * M))


def slope_factor(n, nd, na):
    return 1 / (1 + n / (n + na) + n / (nd - na - n))


# ---------- independent road: neutrality with the full Fermi integral -------
t_grid = np.linspace(0, 8, 401)
dt = t_grid[1] - t_grid[0]


def fermi_density(eta, T):
    f = t_grid**2 / (1 + np.exp(t_grid**2 - eta))
    return band_density(T) * 4 / np.sqrt(np.pi) * np.sum(f) * dt


def solve_neutrality(T, nd, na):
    def charge(eta):
        weights = np.array([1.0, np.exp(eta + E_D / (K_MEV * T)),
                            np.exp(eta + E_D / (K_MEV * T))])
        return nd * weights[0] / weights.sum() - na - fermi_density(eta, T)
    eta = brentq(charge, -60, 0, xtol=1e-13, rtol=1e-14)
    return eta, fermi_density(eta, T)


def numeric_slope(T, nd, na, power=0.0, h=1e-3):
    """-d ln(n T^-power) / d(1/kT) in meV, by central difference."""
    beta = 1 / (K_MEV * T)
    values = []
    for b in (beta * (1 + h), beta * (1 - h)):
        temp = 1 / (K_MEV * b)
        values.append(np.log(solve_neutrality(temp, nd, na)[1])
                      - power * np.log(temp))
    return -(values[0] - values[1]) / (2 * h * beta)


# Band density from Gaussian integrals over the ellipsoidal valleys
def gaussian_k_integral(mass, T):
    scale = np.sqrt(2 * mass * const.m_e * const.k * T) / const.hbar
    k = np.linspace(-8, 8, 401) * scale
    energy = const.hbar**2 * k**2 / (2 * mass * const.m_e)
    return np.sum(np.exp(-energy / (const.k * T))) * (k[1] - k[0])


direct = (2 * VALLEYS / (2 * np.pi) ** 3 * gaussian_k_integral(MASS_L, 77.0)
          * gaussian_k_integral(MASS_T, 77.0) ** 2 * 1e-6)
assert abs(direct / band_density(77.0) - 1) < 1e-9

# Canonical ensemble: count all ways to share electrons of donors and band
donors, acceptors, binding = 10**6, 10**4, 15.0
free = np.arange(0, donors - acceptors + 1, dtype=float)
bound = donors - acceptors - free
for K_count in (1e3, 1e4, 1e5):
    log_w = (free * np.log(2 * K_count * np.exp(binding)) - gammaln(free + 1)
             + gammaln(donors + 1) - gammaln(bound + 1)
             - gammaln(donors - bound + 1) + bound * (np.log(2) + binding))
    w = np.exp(log_w - log_w.max())
    mean_free = np.sum(free * w) / np.sum(w)
    # finite particle number leaves a relative error of order 1/n
    assert abs(mean_free / closed_root(K_count, donors, acceptors) - 1) < 2e-4

# Density, slope, exact error factors and monotonic slope factor
for na in SAMPLES.values():
    M = N_D - na
    for T in (25.0, 46.0, 100.0):
        n_num = solve_neutrality(T, N_D, na)[1]
        K = mass_constant(T)
        assert abs(n_num / closed_root(K, N_D, na) - 1) < 1e-3
        predicted = slope_factor(n_num, N_D, na) * (E_D + 1.5 * K_MEV * T)
        # tolerance covers the weak degeneracy of the band electrons
        assert abs(numeric_slope(T, N_D, na) / predicted - 1) < 3e-3
        assert abs(K * M / na / n_num / (1 + (n_num + K) / na) - 1) < 2e-3
        assert abs(K * M / n_num**2 / (1 + (K + na) / n_num) - 1) < 2e-3
    temps = np.linspace(25, 150, 26)
    p_num = [numeric_slope(T, N_D, na) / (E_D + 1.5 * K_MEV * T)
             for T in temps]
    assert np.all(np.diff(p_num) < 0)

# Half-slope point
T_HALF = {}
for name, na in SAMPLES.items():
    T_HALF[name] = brentq(lambda T: mass_constant(T) - na, 10, 300)
    T = T_HALF[name]
    n_num = solve_neutrality(T, N_D, na)[1]
    assert abs(n_num / (np.sqrt(na * N_D) - na) - 1) < 1e-3
    p_half = numeric_slope(T, N_D, na) / (E_D + 1.5 * K_MEV * T)
    assert abs(p_half - 0.5) < 1e-3

# The half-slope point lies above n = N_A only when N_D > 4 N_A
for ratio, above in ((4.2, True), (3.8, False)):
    na = 2e15
    T = brentq(lambda x: solve_neutrality(x, ratio * na, na)[1] / na - 1,
               30, 200)
    p_at_na = numeric_slope(T, ratio * na, na) / (E_D + 1.5 * K_MEV * T)
    assert (p_at_na > 0.5) == above

# Limiting slopes and Fermi levels
assert abs(numeric_slope(15.0, N_D, 1e13, power=1.5) / E_D - 1) < 1e-3
for T in (22.0, 35.0):
    assert abs(numeric_slope(T, N_D, 1e8, power=0.75) / (E_D / 2) - 1) < 0.01
assert abs(numeric_slope(15.0, N_D, 0.0, power=0.75) / (E_D / 2) - 1) < 1e-3
kT = K_MEV * 15.0
level = solve_neutrality(15.0, N_D, 1e13)[0] * kT
assert abs(level - (-E_D + kT * np.log((N_D - 1e13) / 2e13))) < 0.01
kT = K_MEV * 22.0
level = solve_neutrality(22.0, N_D, 1e8)[0] * kT
assert abs(level - (-E_D / 2 + kT / 2
                    * np.log(N_D / (2 * band_density(22.0))))) < 0.01


# ---------- worked example ------------------------------------------------
def density(T, na, g=2.0):
    return closed_root(mass_constant(T, g), N_D, na)


def window_slope(T1, T2, na, power):
    y = [np.log(density(T, na)) - power * np.log(T) for T in (T1, T2)]
    return (y[1] - y[0]) / (1 / (K_MEV * T1) - 1 / (K_MEV * T2))


def excited_weight(T):
    return 2 + EXCITED_STATES * np.exp(-EXCITED_GAP / (K_MEV * T))


def excited_slope(T, na, h=1e-4):
    b = 1 / (K_MEV * T)
    t1, t2 = T / (1 + h), T / (1 - h)
    return np.log(density(t2, na, excited_weight(t2))
                  / density(t1, na, excited_weight(t1))) / (2 * h * b)


print(f"E_d = {E_D:.1f} meV, m_dos = {MASS_DOS:.3f} m_e, g = 2")
print(f"dose = {DOSE:.1e} cm^-2, layer = {THICKNESS_NM:.0f} nm, "
      f"N_D = {N_D:.2e} cm^-3")
print(f"N_c(300 K) = {band_density(300.0):.3e} cm^-3")
for name, na in SAMPLES.items():
    Th = T_HALF[name]
    print(f"Sample {name}: N_A = {na:.1e}, N_D-N_A = {N_D-na:.3e} cm^-3, "
          f"N_D/N_A = {N_D/na:.2f}")
    for T in (25.0, Th, 100.0, 300.0):
        n = density(T, na)
        p = slope_factor(n, N_D, na)
        print(f" {name} T = {T:.2f} K: K = {mass_constant(T):.3e}, "
              f"n = {n:.3e} cm^-3, p = {p:.4f}, "
              f"slope = {p*(E_D+1.5*K_MEV*T):.2f} meV")
    T_na = brentq(lambda T: density(T, na) / na - 1, 15, 290)
    edges = [brentq(lambda T: slope_factor(density(T, na), N_D, na) - v,
                    15, 290) for v in (0.55, 0.45)]
    print(f" {name} n = N_A at {T_na:.2f} K, "
          f"p there = {slope_factor(na, N_D, na):.4f}")
    print(f" {name} p from 0.55 to 0.45: {edges[0]:.1f} to {edges[1]:.1f} K, "
          f"n = {density(edges[0], na):.2e} to {density(edges[1], na):.2e}"
          " cm^-3")
    for T1, T2 in ((22.0, 26.0), (40.0, 52.0)):
        s = [window_slope(T1, T2, na, q) for q in (0.0, 0.75, 1.5)]
        print(f" {name} {T1:.0f}-{T2:.0f} K slope of ln n, ln(n/T^0.75), "
              f"ln(n/T^1.5): {s[0]:.2f}, {s[1]:.2f}, {s[2]:.2f} meV")
    print(f" {name} low-branch law / n at 25 K = "
          f"{mass_constant(25.0)*(N_D-na)/na/density(25.0, na):.4f}")
    print(f" {name} square-root law / n at {Th:.2f} K = "
          f"{np.sqrt(mass_constant(Th)*(N_D-na))/density(Th, na):.4f}")
    for T in (25.0, Th):
        print(f" {name} excited donor states at {T:.2f} K: g = "
              f"{excited_weight(T):.3f}, n ratio = "
              f"{density(T, na, excited_weight(T))/density(T, na):.4f}, "
              f"slope = {excited_slope(T, na):.2f} meV")

print("Other neglected effects:")
nA = SAMPLES["A"]
spacing_m = (N_D * 1e6) ** (-1 / 3)
coulomb = const.e / (4 * np.pi * const.epsilon_0 * EPS_R * spacing_m) * 1e3
print(f" Coulomb energy at donor spacing {spacing_m*1e9:.1f} nm = "
      f"{coulomb:.2f} meV; exp(energy/kT) at 25 K = "
      f"{np.exp(coulomb/(K_MEV*25)):.2f}")
mass_c = 3 / (1 / MASS_L + 2 / MASS_T)
radius = const.hbar / np.sqrt(2 * mass_c * const.m_e * E_D * 1e-3 * const.e)
percolation = 2 * (2.7 * 3 / (4 * np.pi)) ** (1 / 3) * spacing_m / radius
print(f" donor radius = {radius*1e9:.2f} nm, hopping tunnel exponent = "
      f"{percolation:.1f}")
print(f" A: hopping and band exponents equal at "
      f"{(E_D-coulomb)/(K_MEV*percolation):.1f} K")
T_scan = np.linspace(20, 300, 281)
print(f" A: largest degeneracy correction n/(2.83 N_c), 20-300 K = "
      f"{np.max(density(T_scan, nA)/(np.sqrt(8)*band_density(T_scan))):.1e}")
kT = K_MEV * 300.0
nB = density(300.0, SAMPLES["B"])
depth = kT * np.log(band_density(300.0) / nB)
print(f" B: neutral/ionized acceptors at 300 K, level 450 meV below band = "
      f"{2*np.exp((depth-450.0)/kT):.1e}")
holes = band_density(300.0) ** 2 * np.exp(-1120.0 / kT) / density(300.0, nA)
print(f" A: holes at 300 K (gap 1120 meV, N_v = N_c) = {holes:.1e} cm^-3")
eps = EPS_R * const.epsilon_0
net = (N_D - nA) * 1e6
surface = np.sqrt(2 * eps * 0.3 / (const.e * net)) * 1e9
junction = np.sqrt(2 * eps * 1.1 * nA * 1e6
                   / (const.e * net * (net + nA * 1e6))) * 1e9
print(f" A: surface depletion at 0.3 V, all donors ionized = {surface:.0f} nm; junction side (formula only, not a real depleted width), "
      f"1.1 V, 1e13 cm^-3 p substrate = {junction:.0f} nm")
print(f" A: sheet density at 25 K without depletion = "
      f"{density(25.0, nA)*THICKNESS_NM*1e-7:.2e} cm^-2")
print(f" mobility as T^-1.5 lowers resistivity slope by 1.5 kT = "
      f"{1.5*K_MEV*25:.2f} meV at 25 K, {1.5*K_MEV*T_HALF['A']:.2f} meV at "
      f"{T_HALF['A']:.2f} K")
print("ALL CHECKS PASSED")
```

Output:

```
E_d = 45.0 meV, m_dos = 1.060 m_e, g = 2
dose = 1.0e+12 cm^-2, layer = 1000 nm, N_D = 1.00e+16 cm^-3
N_c(300 K) = 2.738e+19 cm^-3
Sample A: N_A = 1.0e+13, N_D-N_A = 9.990e+15 cm^-3, N_D/N_A = 1000.00
 A T = 25.00 K: K = 2.793e+08, n = 2.716e+11 cm^-3, p = 0.9742, slope = 46.99 meV
 A T = 46.13 K: K = 1.000e+13, n = 3.062e+14 cm^-3, p = 0.5000, slope = 25.48 meV
 A T = 100.00 K: K = 1.422e+16, n = 6.766e+15 cm^-3, p = 0.2441, slope = 14.14 meV
 A T = 300.00 K: K = 2.401e+18, n = 9.949e+15 cm^-3, p = 0.0041, slope = 0.34 meV
 A n = N_A at 30.84 K, p there = 0.6662
 A p from 0.55 to 0.45: 35.6 to 64.6 K, n = 4.37e+13 to 1.85e+15 cm^-3
 A 22-26 K slope of ln n, ln(n/T^0.75), ln(n/T^1.5): 47.36, 45.82, 44.27 meV
 A 40-52 K slope of ln n, ln(n/T^0.75), ln(n/T^1.5): 25.55, 22.61, 19.67 meV
 A low-branch law / n at 25 K = 1.0272
 A square-root law / n at 46.13 K = 1.0321
 A excited donor states at 25.00 K: g = 2.038, n ratio = 0.9818, slope = 46.79 meV
 A excited donor states at 46.13 K: g = 2.489, n ratio = 0.8963, slope = 24.39 meV
Sample B: N_A = 3.0e+15, N_D-N_A = 7.000e+15 cm^-3, N_D/N_A = 3.33
 B T = 25.00 K: K = 2.793e+08, n = 6.516e+08 cm^-3, p = 1.0000, slope = 48.23 meV
 B T = 80.85 K: K = 3.000e+15, n = 2.477e+15 cm^-3, p = 0.5000, slope = 27.73 meV
 B T = 100.00 K: K = 1.422e+16, n = 4.568e+15 cm^-3, p = 0.2872, slope = 16.64 meV
 B T = 300.00 K: K = 2.401e+18, n = 6.971e+15 cm^-3, p = 0.0041, slope = 0.35 meV
 B n = N_A at 85.17 K, p there = 0.4444
 B p from 0.55 to 0.45: 77.3 to 84.7 K, n = 2.05e+15 to 2.95e+15 cm^-3
 B 22-26 K slope of ln n, ln(n/T^0.75), ln(n/T^1.5): 48.09, 46.54, 45.00 meV
 B 40-52 K slope of ln n, ln(n/T^0.75), ln(n/T^1.5): 50.23, 47.29, 44.35 meV
 B low-branch law / n at 25 K = 1.0000
 B square-root law / n at 80.85 K = 1.8499
 B excited donor states at 25.00 K: g = 2.038, n ratio = 0.9813, slope = 48.01 meV
 B excited donor states at 80.85 K: g = 3.786, n ratio = 0.7068, slope = 29.25 meV
Other neglected effects:
 Coulomb energy at donor spacing 46.4 nm = 2.65 meV; exp(energy/kT) at 25 K = 3.42
 donor radius = 1.81 nm, hopping tunnel exponent = 44.3
 A: hopping and band exponents equal at 11.1 K
 A: largest degeneracy correction n/(2.83 N_c), 20-300 K = 4.5e-04
 B: neutral/ionized acceptors at 300 K, level 450 meV below band = 2.2e-04
 A: holes at 300 K (gap 1120 meV, N_v = N_c) = 1.2e+04 cm^-3
 A: surface depletion at 0.3 V, all donors ionized = 197 nm; junction side (formula only, not a real depleted width), 1.1 V, 1e13 cm^-3 p substrate = 12 nm
 A: sheet density at 25 K without depletion = 2.72e+07 cm^-2
 mobility as T^-1.5 lowers resistivity slope by 1.5 kT = 3.23 meV at 25 K, 5.96 meV at 46.13 K
ALL CHECKS PASSED
```
